# Two-Mask Layout Splitting and Odd Cycles in the Conflict Graph: verification in Python

```python
# RESULT UNDER TEST: unstitched features can be split into two legal masks
# exactly when their conflict graph has no odd cycle; there are then 2**c
# labelled splits, c being the number of connected components.
# A conflict is an edge-to-edge gap smaller than the same-mask spacing s.
# Rectangles are (x_low, x_high, y_low, y_high), in nm in the worked example.
# The image model is scalar and one-dimensional, with dipole illumination.
import numpy as np
from itertools import combinations, permutations, product
from collections import deque


def rectangle_gap(a, b):
    dx = max(0.0, a[0] - b[1], b[0] - a[1])
    dy = max(0.0, a[2] - b[3], b[2] - a[3])
    return float(np.hypot(dx, dy))


def conflict_edges(rects, spacing, exempt=()):
    return [(i, j) for i, j in combinations(range(len(rects)), 2)
            if (i, j) not in exempt
            and rectangle_gap(rects[i], rects[j]) < spacing]


def split_or_odd_cycle(n, edges):
    """Return (mask list, None) or (None, odd cycle)."""
    neighbours = [[] for _ in range(n)]
    for u, v in edges:
        neighbours[u].append(v)
        neighbours[v].append(u)
    level, parent = [-1] * n, [-1] * n
    for root in range(n):
        if level[root] >= 0:
            continue
        level[root] = 0
        queue = deque([root])
        while queue:
            u = queue.popleft()
            for v in neighbours[u]:
                if level[v] < 0:
                    level[v], parent[v] = level[u] + 1, u
                    queue.append(v)
    for u, v in edges:
        if level[u] % 2 == level[v] % 2:
            left, right = [u], [v]
            while left[-1] != right[-1]:
                left.append(parent[left[-1]])
                right.append(parent[right[-1]])
            return None, left + right[:-1][::-1]
    return [d % 2 for d in level], None


def violation_counts(n, edges):
    return {m: sum(m[u] == m[v] for u, v in edges)
            for m in product((0, 1), repeat=n)}


# Every labelled graph on six vertices, encoded by its edge bits.
n_vertices = 6
pairs = list(combinations(range(n_vertices), 2))
edge_bit = {pair: 1 << k for k, pair in enumerate(pairs)}
graphs = np.arange(1 << len(pairs))
split_count = np.zeros(len(graphs), dtype=int)
for masks in product((0, 1), repeat=n_vertices):
    forbidden = sum(edge_bit[(u, v)] for u, v in pairs if masks[u] == masks[v])
    split_count += (graphs & forbidden) == 0
has_odd_cycle = np.zeros(len(graphs), dtype=bool)
for length in (3, 5):
    for subset in combinations(range(n_vertices), length):
        for order in permutations(subset[1:]):
            cycle = (subset[0],) + order
            bits = sum(edge_bit[tuple(sorted((cycle[k], cycle[k - 1])))]
                       for k in range(length))
            has_odd_cycle |= (graphs & bits) == bits
assert np.array_equal(split_count > 0, ~has_odd_cycle)
laplacian = np.zeros((len(graphs), n_vertices, n_vertices))
for (u, v), bit in edge_bit.items():
    present = (graphs & bit) > 0
    laplacian[:, u, v] -= present
    laplacian[:, v, u] -= present
    laplacian[:, u, u] += present
    laplacian[:, v, v] += present
components = (np.linalg.eigvalsh(laplacian) < 1e-8).sum(axis=1)
good = ~has_odd_cycle
assert np.array_equal(split_count[good], 2 ** components[good])

# Random layouts on a lattice: the nearest points of two lattice rectangles
# can be chosen on the lattice, so the point-set distance is exact.
rng = np.random.default_rng(7)
random_total, random_splittable = 300, 0
for _ in range(random_total):
    rects = []
    for _attempt in range(200):
        short, long = int(rng.integers(1, 3)), int(rng.integers(1, 6))
        w, h = (short, long) if rng.random() < 0.5 else (long, short)
        x0, y0 = (int(q) for q in rng.integers(0, 18, size=2))
        new = (x0, x0 + w, y0, y0 + h)
        if all(rectangle_gap(new, old) >= 1 for old in rects):
            rects.append(new)
        if len(rects) == 7:
            break
    points = [np.array([(x, y) for x in range(r[0], r[1] + 1)
                        for y in range(r[2], r[3] + 1)]) for r in rects]
    squared = {}
    for i, j in combinations(range(len(rects)), 2):
        difference = points[i][:, None, :] - points[j][None, :, :]
        squared[i, j] = int((difference ** 2).sum(axis=2).min())
        assert abs(rectangle_gap(rects[i], rects[j]) ** 2
                   - squared[i, j]) < 1e-9
    possible = any(all(m[i] != m[j] or d2 >= 9
                       for (i, j), d2 in squared.items())
                   for m in product((0, 1), repeat=len(rects)))
    edges = conflict_edges(rects, 3)
    masks, cycle = split_or_odd_cycle(len(rects), edges)
    assert possible == (masks is not None)
    if possible:
        random_splittable += 1
        assert all(masks[i] != masks[j] or d2 >= 9
                   for (i, j), d2 in squared.items())
    else:
        assert len(cycle) % 2 == 1 and len(set(cycle)) == len(cycle) >= 3
        assert all(squared[tuple(sorted((cycle[k], cycle[k - 1])))] < 9
                   for k in range(len(cycle)))
assert 20 < random_splittable < random_total - 20

# Worked layout; the process parameters are round, rough typical values.
wavelength, aperture = 193.0, 1.35
width, same_mask_pitch, overlay, stitch_overlap = 32.0, 80.0, 4.0, 20.0
spacing = same_mask_pitch - width
layout = {"A": (0, 288, 0, 32), "B": (0, 32, 64, 192),
          "C": (256, 288, 64, 192), "D": (0, 128, 224, 256),
          "E": (160, 288, 224, 256), "F": (0, 288, -64, -32),
          "G": (0, 288, -128, -96)}
names, rects = list(layout), list(layout.values())
edges = conflict_edges(rects, spacing)
masks, odd_cycle = split_or_odd_cycle(len(rects), edges)
violations = violation_counts(len(rects), edges)
assert masks is None and len(odd_cycle) == 5
assert min(violations.values()) == 1
all_gaps = {(i, j): rectangle_gap(rects[i], rects[j])
            for i, j in combinations(range(len(rects)), 2)}
largest_conflict = max(all_gaps[e] for e in edges)
smallest_free = min(g for e, g in all_gaps.items() if e not in edges)
drawn_gap = min(all_gaps.values())

# Repair by moving the facing tips of D and E apart to the legal spacing.
trim = (spacing - rectangle_gap(layout["D"], layout["E"])) / 2
trimmed = dict(layout)
trimmed["D"] = (0, 128 - trim, 224, 256)
trimmed["E"] = (160 + trim, 288, 224, 256)
trimmed_rects = list(trimmed.values())
trimmed_edges = conflict_edges(trimmed_rects, spacing)
trimmed_masks, _ = split_or_odd_cycle(len(names), trimmed_edges)
trimmed_count = sum(v == 0 for v in
                    violation_counts(len(names), trimmed_edges).values())
assert trimmed_masks is not None and trimmed_count == 2
same_mask_gap = min(rectangle_gap(trimmed_rects[i], trimmed_rects[j])
                    for i, j in combinations(range(len(names)), 2)
                    if trimmed_masks[i] == trimmed_masks[j])
assert same_mask_gap >= spacing


def stitch(name, centre):
    old = layout[name]
    first = (old[0], centre + stitch_overlap / 2, old[2], old[3])
    second = (centre - stitch_overlap / 2, old[1], old[2], old[3])
    pieces = [first, second] + [r for key, r in layout.items() if key != name]
    piece_edges = conflict_edges(pieces, spacing, exempt={(0, 1)})
    counts = violation_counts(len(pieces), piece_edges)
    legal = [m for m, v in counts.items() if v == 0]
    found, cycle = split_or_odd_cycle(len(pieces), piece_edges)
    assert bool(legal) == (found is not None)
    return legal, cycle


stitch_d, _ = stitch("D", 90.0)
stitch_a, cycle_a = stitch("A", 144.0)
assert len(stitch_d) == 2 and all(m[0] != m[1] for m in stitch_d)
assert len(stitch_a) == 0 and len(cycle_a) % 2 == 1

# Part of D that clears both B and E, from a formula and from a direct scan.
vertical_gap = layout["D"][2] - layout["B"][3]
window_low = layout["B"][1] + np.sqrt(spacing ** 2 - vertical_gap ** 2)
window_high = layout["E"][0] - spacing
scan = np.arange(0, 128.001, 0.02)
free = [x for x in scan
        if rectangle_gap((x, x, 224, 256), layout["B"]) >= spacing
        and rectangle_gap((x, x, 224, 256), layout["E"]) >= spacing]
assert abs(free[0] - window_low) < 0.03 and abs(free[-1] - window_high) < 0.03

# Partially coherent image: average intensity over the two source poles.
cutoff = aperture / wavelength
sigma_low, sigma_high, n_sigma = 0.80, 0.95, 12
sigmas = sigma_low + (sigma_high - sigma_low) * (np.arange(n_sigma) + 0.5) / n_sigma
tilts = np.concatenate((-sigmas, sigmas)) * cutoff
nodes, weights = np.polynomial.legendre.leggauss(500)
frequency, weights = nodes * cutoff, weights * cutoff


def aerial_image(x, centres):
    propagation = np.exp(2j * np.pi * np.outer(x, frequency))
    intensity = np.zeros(len(x))
    for tilt in tilts:
        shifted = frequency - tilt
        spectrum = width * np.sinc(width * shifted) * np.exp(
            -2j * np.pi * np.outer(shifted, centres)).sum(axis=1)
        intensity += np.abs(propagation @ (weights * spectrum)) ** 2
    return intensity / len(tilts)


def contrast(intensity):
    return float(np.ptp(intensity) / (intensity.max() + intensity.min()))


def grating_contrasts(pitch):
    x = np.linspace(-pitch / 2, pitch / 2, 101)
    finite = aerial_image(x, pitch * np.arange(-30, 31))
    periodic = np.zeros(len(x))
    for tilt in tilts:
        amplitude = np.zeros(len(x), dtype=complex)
        for order in range(-5, 6):
            if abs(order / pitch + tilt) <= cutoff:
                amplitude += (width / pitch * np.sinc(order * width / pitch)
                              * np.exp(2j * np.pi * order * x / pitch))
        periodic += np.abs(amplitude) ** 2
    return contrast(finite), contrast(periodic)


drawn_pitch = width + drawn_gap
drawn_finite, drawn_periodic = grating_contrasts(drawn_pitch)
single_finite, single_periodic = grating_contrasts(same_mask_pitch)
# The finite array has residual end effects, hence the 0.1 tolerance.
assert abs(drawn_finite - drawn_periodic) < 0.1
assert abs(single_finite - single_periodic) < 0.1
assert drawn_periodic < 1e-10 and single_periodic > 0.7

# The period limit is also measured from two beams at the pupil edges.
x_beam = np.linspace(0, 400, 40001)
beam = np.abs(np.exp(2j * np.pi * cutoff * x_beam)
              + np.exp(-2j * np.pi * cutoff * x_beam)) ** 2
minima = x_beam[1:-1][(beam[1:-1] < beam[:-2]) & (beam[1:-1] < beam[2:])]
pitch_limit = wavelength / (2 * aperture)
assert abs(np.diff(minima).mean() - pitch_limit) < 0.02
k1_used = same_mask_pitch * aperture / (2 * wavelength)
k1_drawn = drawn_pitch * aperture / (2 * wavelength)

threshold = aerial_image(np.array([width / 2]), np.array([0.0]))[0]


def printed_width(centres):
    x = np.linspace(0, 70, 1401)
    total = 0.0
    for side in (-1, 1):
        intensity = aerial_image(side * x, np.array(centres))
        below = np.flatnonzero(intensity < threshold)
        assert len(below) > 0 and below[0] > 0
        k = below[0]
        fraction = ((intensity[k - 1] - threshold)
                    / (intensity[k - 1] - intensity[k]))
        total += x[k - 1] + fraction * (x[k] - x[k - 1])
    return total


assert abs(printed_width([0.0]) - width) < 0.01
width_changes = {}
for pitch in (same_mask_pitch, 2 * drawn_pitch):
    one = printed_width([0.0, pitch]) - width
    two = printed_width([-pitch, 0.0, pitch]) - width
    width_changes[pitch] = (one, two)
one, two = width_changes[same_mask_pitch]
assert abs(two - 2 * one) > 1.0

print(f"six-vertex graphs tested: {len(graphs)}; splittable: {good.sum()}")
print(f"random layouts tested: {random_total}; splittable: {random_splittable}")
print(f"wavelength: {wavelength:.0f} nm; numerical aperture: {aperture:.2f}")
print(f"trench width: {width:.0f} nm; smallest drawn gap: {drawn_gap:.0f} nm")
print(f"same-mask pitch: {same_mask_pitch:.0f} nm; spacing s: {spacing:.0f} nm")
print(f"two-beam pitch limit: {pitch_limit:.2f} nm")
print(f"k1 at same-mask pitch: {k1_used:.3f}; at drawn pitch: {k1_drawn:.3f}")
print("rectangles (x_low, x_high, y_low, y_high), nm:")
for name, rect in layout.items():
    print(f"  {name}: {rect}")
print("conflicts and gaps in nm:", ", ".join(
    f"{names[i]}-{names[j]} {all_gaps[i, j]:.0f}" for i, j in edges))
print("odd cycle:", "-".join(names[i] for i in odd_cycle + odd_cycle[:1]))
print(f"assignments tried: {len(violations)}; "
      f"fewest violations: {min(violations.values())}")
print(f"largest conflicting gap: {largest_conflict:.0f} nm; "
      f"smallest non-conflicting gap: {smallest_free:.0f} nm")
print(f"trim at each facing tip of D and E: {trim:.0f} nm")
print(f"legal labelled splits after trim: {trimmed_count}")
for mask in (0, 1):
    print(f"  mask {mask + 1} after trim:", " ".join(
        name for name, value in zip(names, trimmed_masks) if value == mask))
print(f"smallest same-mask gap after trim: {same_mask_gap:.0f} nm")
print(f"stitch overlap: {stitch_overlap:.0f} nm; centre on D: x = 90 nm; "
      "on A: x = 144 nm")
print(f"legal splits with D stitched: {len(stitch_d)}; "
      f"with A stitched: {len(stitch_a)}")
print(f"odd-cycle length with A stitched: {len(cycle_a)}")
print(f"stitch window on D: {window_low:.1f} to {window_high:.1f} nm; "
      f"length {window_high - window_low:.1f} nm")
print(f"dipole source range: {sigma_low:.2f} to {sigma_high:.2f} of pupil radius")
print(f"periodic image contrast at {drawn_pitch:.0f} nm pitch: {drawn_periodic:.3f}")
print(f"periodic image contrast at {same_mask_pitch:.0f} nm pitch: "
      f"{single_periodic:.3f}")
for pitch, (one, two) in width_changes.items():
    print(f"uncorrected width change at {pitch:.0f} nm pitch: "
          f"one neighbour {one:+.1f} nm, two {two:+.1f} nm")
print(f"overlay error: {overlay:.0f} nm; smallest gap between masks: "
      f"{drawn_gap - overlay:.0f} nm ({100 * overlay / drawn_gap:.1f} % loss)")
print(f"stitch overlap left after overlay error: "
      f"{stitch_overlap - overlay:.0f} nm")
print("checks complete")
```

Running it gives:

```
six-vertex graphs tested: 32768; splittable: 5177
random layouts tested: 300; splittable: 244
wavelength: 193 nm; numerical aperture: 1.35
trench width: 32 nm; smallest drawn gap: 32 nm
same-mask pitch: 80 nm; spacing s: 48 nm
two-beam pitch limit: 71.48 nm
k1 at same-mask pitch: 0.280; at drawn pitch: 0.224
rectangles (x_low, x_high, y_low, y_high), nm:
  A: (0, 288, 0, 32)
  B: (0, 32, 64, 192)
  C: (256, 288, 64, 192)
  D: (0, 128, 224, 256)
  E: (160, 288, 224, 256)
  F: (0, 288, -64, -32)
  G: (0, 288, -128, -96)
conflicts and gaps in nm: A-B 32, A-C 32, A-F 32, B-D 32, C-E 32, D-E 32, F-G 32
odd cycle: D-B-A-C-E-D
assignments tried: 128; fewest violations: 1
largest conflicting gap: 32 nm; smallest non-conflicting gap: 96 nm
trim at each facing tip of D and E: 8 nm
legal labelled splits after trim: 2
  mask 1 after trim: A D E G
  mask 2 after trim: B C F
smallest same-mask gap after trim: 48 nm
stitch overlap: 20 nm; centre on D: x = 90 nm; on A: x = 144 nm
legal splits with D stitched: 2; with A stitched: 0
odd-cycle length with A stitched: 7
stitch window on D: 67.8 to 112.0 nm; length 44.2 nm
dipole source range: 0.80 to 0.95 of pupil radius
periodic image contrast at 64 nm pitch: 0.000
periodic image contrast at 80 nm pitch: 0.962
uncorrected width change at 80 nm pitch: one neighbour +9.6 nm, two +6.2 nm
uncorrected width change at 128 nm pitch: one neighbour +2.4 nm, two +5.0 nm
overlay error: 4 nm; smallest gap between masks: 28 nm (12.5 % loss)
stitch overlap left after overlay error: 16 nm
checks complete
```
